# GaAs well width at which the intersubband spacing matches the phonon energy

**Question**

I need the width of a GaAs quantum well whose first intersubband spacing equals the polar optical phonon energy, 36 meV. I was told to use hard walls and an effective mass of 0.067 electron masses.

I can write down the levels of a box, but I am stuck on three points. Should I set \(E_2\) or \(E_2-E_1\) equal to the phonon energy, and does motion along the layer change the condition? How far can I trust the width if the barriers are really AlGaAs? And what does the electron–phonon coupling do at the match, where the two energies I am comparing are degenerate?

**Answer**

Use the difference \(E_2-E_1\), because the phonon has to supply or carry away the energy between two electron states. I use atomic units in the algebra (\(\hbar=e=m_e=1\)), and nm and meV for numbers.

**The hard-wall width**

Take one electron in an undoped well with no applied field. The band is parabolic, with the same mass \(m\) across and along the layer. Let \(z\) run across the well, from 0 to \(L\), and let \(\mathbf p\) be the in-plane momentum. The wavefunction is a plane wave along the layer times \(\phi(z)\), where

\[
-\frac{1}{2m}\phi''=E\phi,\qquad \phi(0)=\phi(L)=0 .
\]

The condition at \(z=0\) selects \(\sin kz\). The condition at \(z=L\) requires \(kL=n\pi\). Therefore

\[
\phi_n=\sqrt{\frac2L}\sin\frac{n\pi z}{L},\qquad
E_n(\mathbf p)=\frac{n^2\pi^2}{2mL^2}+\frac{p^2}{2m}.
\]

At equal \(\mathbf p\) the in-plane energy cancels, and the spacing is

\[
\Delta=E_2-E_1=\frac{(4-1)\pi^2}{2mL^2}=\frac{3\pi^2}{2mL^2}.
\]

This falls steadily as \(L\) grows, so it equals the phonon energy \(\omega\) at one width:

\[
L=\pi\sqrt{\frac{3}{2m\omega}} .
\]

For \(m=0.067\), \(\hbar^2/(2m)=568.7\ \text{meV nm}^2\), so

\[
L=\pi\sqrt{\frac{3\times568.7}{36}}\ \text{nm}=21.6\ \text{nm}=216\ \text{Å}.
\]

The levels are \(E_1=\omega/3=12\) meV and \(E_2=4\omega/3=48\) meV. Setting \(E_2=\omega\) would count energy from the band edge, where the well has no state.

Since \(\Delta\propto L^{-2}\), the sensitivity at the match is

\[
\frac{d\Delta}{dL}=-\frac{2\Delta}{L}=-\frac{2\times36}{21.63}=-3.33\ \text{meV/nm}.
\]

One extra monolayer, roughly 0.28 nm, lowers the spacing by about 0.9 meV.

**What in-plane motion does change**

In this hard-wall, parabolic model it drops out of the spacing, but not out of the condition for phonon emission. An electron in subband 2 with in-plane momentum \(\mathbf p\) can give momentum to the phonon and end in subband 1 with any in-plane energy from zero upward. Emission is therefore possible if

\[
\Delta+\frac{p^2}{2m}\ge\omega .
\]

At the subband edge, \(p=0\), this becomes \(\Delta\ge\omega\). With the phonon energy fixed, wells narrower than the matching width allow emission from the edge, and wider ones forbid it.

**AlGaAs barriers**

For barriers of height \(V\) and mass \(m_b\), measure \(x\) from the well centre. Inside, the wave is \(\cos kx\) or \(\sin kx\). In the right-hand barrier it decays as \(e^{-\kappa x}\), with

\[
k=\sqrt{2mE},\qquad \kappa=\sqrt{2m_b(V-E)} .
\]

The standard interface rule, which keeps the wave continuous and conserves the particle current, matches \(\phi\) and \(\phi'/m\) (with the local mass) at \(x=L/2\). Current conservation alone would also allow \(\phi'/m\) to jump by a real multiple of \(\phi\); I take that jump to be zero. Dividing the second condition by the first gives

\[
\frac{k}{m}\tan\frac{kL}{2}=\frac{\kappa}{m_b}\ \text{(even)},\qquad
\frac{k}{m}\cot\frac{kL}{2}=-\frac{\kappa}{m_b}\ \text{(odd)}.
\]

Define \(\theta=\arctan[k m_b/(\kappa m)]\), so that \(\cot\theta=\kappa m/(k m_b)\). The lowest even state then has \(kL/2=\pi/2-\theta\), and the lowest odd state has \(kL/2=\pi-\theta\). Both are contained in

\[
kL+2\theta=n\pi,\qquad n=1,2 .
\]

As \(V\to\infty\), \(\theta\to0\) and the hard-wall result returns. For \(E\ll V\), \(\theta\approx k m_b/(\kappa m)\) and \(\kappa\approx\sqrt{2m_bV}\). The condition becomes \(k(L+d)=n\pi\), with

\[
d=\frac{2m_b}{\kappa m}=2\sqrt{\frac{m_b}{m}\,\frac{1}{2mV}} .
\]

The electron leaks into the barriers, so the well acts as if it were wider by \(d\). Rough values for Al\(_{0.3}\)Ga\(_{0.7}\)As barriers are \(V=250\) meV and \(m_b=0.092\), which give

\[
d=2\sqrt{\frac{0.092}{0.067}\times\frac{568.7}{250}}\ \text{nm}\approx3.5\ \text{nm}.
\]

The estimate for the matching width is thus \(21.6-3.5=18.1\) nm. Solving the full matching condition gives 18.0 nm.

**Band shape**

Away from its edge, the GaAs band rises less steeply than a parabola. A simple description is

\[
E(1+aE)=T,\qquad T=\frac{k^2}{2m},
\]

with \(a\) roughly \(0.00064\) per meV. To first order in \(a\), \(E\approx T-aT^2\). At the original hard-wall width, \(T_1=12\) meV and \(T_2=48\) meV, so

\[
\Delta\approx36-0.00064\,(48^2-12^2)=34.6\ \text{meV}.
\]

The full quadratic equation gives 34.7 meV. Restoring 36 meV with hard walls takes a width of 21.2 nm.

To combine both corrections, replace the well mass by \(m(1+aE)\) in \(k\) and in the interface condition, keeping \(m_b\) fixed. The matching width becomes 17.8 nm. The last digit is not firm: giving the barrier the same nonparabolicity, \(m_b[1+a(E-V)]\), moves it to 17.9 nm, and varying \(V\) from 220 to 280 meV moves it from 17.5 to 18.0 nm. This is for \(\mathbf p=0\): with these corrections the two subbands no longer have the same in-plane mass, so the spacing shrinks slightly as the in-plane momentum grows.

**Comparison with a real well**

The masses, barrier height and band-shape parameter are rough but typical for GaAs/Al\(_{0.3}\)Ga\(_{0.7}\)As. Of the two structural corrections, the finite barrier is much the larger. For an undoped, field-free well with these parameters, I would start a design near 18 nm, not 21.6 nm.

The difference is also qualitative. A 21.6 nm well with the finite barrier and the nonparabolic band has a spacing of only 26 meV. An electron at the edge of subband 2 then cannot emit a 36 meV phonon. It needs about 10 meV of in-plane energy first, which is less than \(k_BT=25.9\) meV at 300 K.

Temperature also changes the mass. With a rough 300 K value of 0.063 and the phonon energy held at 36 meV, the hard-wall width rises to 22.3 nm. Doping and applied fields would shift the levels further, and I have not sized those shifts.

**The coupling at the match**

I return to the hard-wall, parabolic well and use bulk GaAs phonons of a single energy \(\omega\). The coupling strength follows from dielectric screening. Let \(M_q\) be the matrix element for emitting a phonon of wavevector \(\mathbf q\) in volume \(\mathcal V\). Phonon exchange between two fixed electrons contributes \(-2|M_q|^2/\omega\) to each Fourier component of their interaction. This must account for the change of the Coulomb term \(4\pi/(\mathcal V\epsilon q^2)\) when \(\epsilon\) goes from \(\epsilon_\infty\), without lattice response, to \(\epsilon_0\), with it:

\[
\frac{2|M_q|^2}{\omega}=\frac{4\pi K}{\mathcal Vq^2}
\quad\Rightarrow\quad
|M_q|^2=\frac{2\pi\omega K}{\mathcal Vq^2},\qquad
K=\frac1{\epsilon_\infty}-\frac1{\epsilon_0}.
\]

With rough constants 10.9 and 12.9, \(K=0.01422\).

Split \(\mathbf q\) into an in-plane part of size \(Q\) and a part \(q_z\), and define

\[
G(q_z)=\int_0^L\phi_1\phi_2e^{iq_zz}dz,\qquad
J(Q)=\int_{-\infty}^{\infty}\frac{|G(q_z)|^2}{Q^2+q_z^2}\,dq_z .
\]

At zero temperature, the golden-rule emission rate from the edge of subband 2 is

\[
W=2\pi\sum_{\mathbf q}|M_q|^2|G|^2\,
\delta\!\left(\Delta-\omega-\frac{Q^2}{2m}\right).
\]

Replace the sum by \(\mathcal V/(2\pi)^3\int2\pi Q\,dQ\,dq_z\). The prefactors multiply to \(2\pi\cdot2\pi\omega K\cdot2\pi/(2\pi)^3=\omega K\). The delta function gives \(\int Q\,dQ\,\delta(\ldots)=m\), so

\[
W=\omega K m\,J(Q_0),\qquad Q_0^2=2m(\Delta-\omega)\ge0 .
\]

At threshold we need \(J(0)\). Let \(F(z)=\int_0^z\phi_1\phi_2\,dz'\). It vanishes at \(z=0\) by definition and at \(z=L\) by orthogonality. Integrating \(G\) by parts therefore leaves no boundary term:

\[
G(q_z)=-iq_z\int_0^LF(z)e^{iq_zz}dz .
\]

The factor \(q_z^2\) in \(|G|^2\) cancels the denominator, and Parseval's theorem gives \(J(0)=2\pi\int_0^LF^2dz\). Using

\[
\phi_1\phi_2=\frac1L\left[\cos\frac{\pi z}{L}-\cos\frac{3\pi z}{L}\right],
\qquad
F=\frac1\pi\left[\sin\frac{\pi z}{L}-\frac13\sin\frac{3\pi z}{L}\right],
\]

and the orthogonality of the two sines,

\[
J(0)=2\pi\cdot\frac{1}{\pi^2}\cdot\frac L2\left(1+\frac19\right)=\frac{10L}{9\pi}.
\]

Since \(J(0)\) is not zero, the golden-rule rate jumps from zero to a finite value as \(\Delta\) rises through \(\omega\). With \(L=408.7\) bohr, \(J(0)=144.5\) bohr, and just above threshold

\[
\hbar W=36\times0.01422\times0.067\times144.5\ \text{meV}=5.0\ \text{meV}.
\]

Formally this corresponds to a lifetime of about 0.13 ps, but it is the golden-rule limit at threshold, where the rule fails, as discussed below. The rate also falls quickly above threshold because \(J(Q_0)\) decreases: at \(\Delta-\omega=8\) meV, with the same wavefunctions, \(\hbar W=2.5\) meV, or 0.26 ps. At 300 K the phonon occupation is \(N=0.33\). Stimulated emission multiplies the rate by \(1+N\), which shortens the emission lifetime to about 0.10 ps at the same width and mass. Phonon absorption, left out here, would shorten the total lifetime further.

The sharp jump cannot be taken literally. The golden rule assumes final states whose density and coupling vary little over an energy \(\hbar W\), but at threshold they begin abruptly. It therefore fails when \(\Delta\) is within roughly \(\hbar W\), here 5 meV, of \(\omega\). In the mixing model below, the decay is still not exponential at \(\Delta-\omega=5\) meV and is close to exponential by about 8 meV. At \(\Delta=\omega\), a better first description mixes the state in subband 2 with the states that have an electron in subband 1 and one phonon. Measured from the threshold, their bare energies are 0 and \(Q^2/(2m)\). Let \(c_0\) and \(c_{\mathbf q}\) be the amplitudes, \(g_{\mathbf q}\) the coupling, with \(|g_{\mathbf q}|^2=|M_q|^2|G|^2\), and \(-b\) the energy of a mixed state below threshold. Then

\[
-bc_0=\sum_{\mathbf q}g_{\mathbf q}^*c_{\mathbf q},\qquad
-bc_{\mathbf q}=g_{\mathbf q}c_0+\frac{Q^2}{2m}c_{\mathbf q}.
\]

The second equation gives \(c_{\mathbf q}=-g_{\mathbf q}c_0/[b+Q^2/(2m)]\). Inserting this in the first and converting the sum as before,

\[
b=\frac{\omega K}{2\pi}\int_0^\infty\frac{Q\,J(Q)}{b+Q^2/(2m)}\,dQ .
\]

The right side decreases with \(b\), and it diverges logarithmically as \(b\to0\) because \(J(0)\ne0\). The left side rises from zero, so there is one positive solution, however weak the coupling. Numerically, \(b=1.7\) meV.

So at the bare match this model has a mixed electron–phonon state 1.7 meV below threshold. It carries \(|c_0|^2\approx0.76\) of the subband-2 weight, so in this zero-temperature model an electron placed at the edge of subband 2 does not decay away in 0.13 ps: its survival probability stays near one half. That is a scale for the resonant coupling, not a predicted line position: other subbands, the ordinary polaron shifts of both levels, and the confined and interface phonons of a real layered structure are left out. The omitted polaron shifts are each larger than \(b\): in second order they are about \(-2.6\) meV for level 1 and \(-2.2\) meV for level 2 from its non-resonant channels. Their difference of 0.4 meV detunes the match and lowers \(b\) to about 1.4 meV. The answer to the exercise, 21.6 nm, is the width at which the bare energies cross. The numerical output below lists the values to more digits than the rough material parameters justify.

## Values computed for the example and the checks

```
Effective mass, GaAs: 0.067 electron masses
Phonon energy: 36.0 meV
hbar^2/(2m): 568.7 meV nm^2
Hard-wall resonant width: 21.63 nm
Same width: 216.3 angstrom
Same width: 408.7 bohr
E1 by grid diagonalization: 12.000 meV
E2 by grid diagonalization: 48.000 meV
Spacing by grid diagonalization: 36.000 meV
Slope of spacing with width: -3.33 meV/nm
Monolayer thickness (rough): 0.28 nm
Spacing change per added monolayer: -0.93 meV
Barrier height (rough): 250 meV
Barrier mass (rough): 0.092 electron masses
Nonparabolicity (rough): 0.00064 per meV
Low-energy widening by both barriers: 3.53 nm
Resonant width, nonparabolic hard wall: 21.22 nm
Resonant width, finite barrier: 18.04 nm
Resonant width, barrier and nonparabolic: 17.76 nm
Spacing at hard-wall width, nonparabolic hard wall: 34.70 meV
Spacing at hard-wall width, finite barrier: 26.53 meV
Spacing at hard-wall width, barrier and nonparabolic: 25.99 meV
High-frequency dielectric constant (rough): 10.9
Static dielectric constant (rough): 12.9
K = 1/eps_high - 1/eps_static: 0.01422
J(0) = 10L/(9 pi): 144.5 bohr
hbar times emission rate at threshold, 0 K: 4.96 meV
Golden-rule lifetime at threshold, 0 K: 0.133 ps
Width change equal to that energy: 1.49 nm
One-channel resonance shift b: 1.67 meV
Temperature of use: 300 K
Thermal energy kT: 25.85 meV
Phonon occupation at 300 K: 0.331
Emission lifetime at threshold, 300 K: 0.100 ps
Effective mass at 300 K (rough): 0.063 electron masses
Hard-wall resonant width with 300 K mass: 22.30 nm
```
